# Misfit-dislocation spacing from the measured relaxation of a SiGe film: verification in Python

```python
# Result under test: a Si(1-x)Ge(x) film on (001) Si with relaxation R has, in each
# of two orthogonal arrays of 60-degree misfit dislocations, the mean spacing
#     p = d (1 + R f) / (R f),   d = a_s / (2 sqrt 2),   f = (a_f - a_s) / a_s,
# and p = 2 pi / (in-plane separation of the substrate and film 224 peaks).
# a_s: substrate lattice parameter, a_f: free alloy, a_par and a_perp: film lattice
# parameters in the plane and along the normal. Lengths in nm, wave vectors in 1/nm.
import itertools
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import minimize_scalar

# ---------- inputs (Ge, elastic and thermal data are rough typical values) ----------
a_s = constants.value("lattice parameter of silicon") * 1e9
a_ge = 0.5658
x_ge = 0.20
relaxation = 0.10
thickness = 150.0
c11 = (1 - x_ge) * 166.0 + x_ge * 129.0
c12 = (1 - x_ge) * 64.0 + x_ge * 48.0
bowing = 0.0027
alpha_si, alpha_ge = 3.6e-6, 6.7e-6
growth_c, room_c = 550.0, 20.0


def misfit(x, bow=0.0):
    return (x * (a_ge - a_s) - bow * x * (1 - x)) / a_s


def spacing(relieved_strain):
    return a_s / (2 * np.sqrt(2)) * (1 + relieved_strain) / relieved_strain


f = misfit(x_ge)
delta = relaxation * f
a_f = a_s * (1 + f)
a_par = a_s * (1 + delta)
d_s = a_s / np.sqrt(8)
d_par = a_par / np.sqrt(8)
p = spacing(delta)

# ---------- Burgers vectors by enumeration ----------
burgers = [np.array(v) * a_s / 2 for v in itertools.product((-1, 0, 1), repeat=3)
           if np.dot(v, v) == 2]
b_len = np.linalg.norm(burgers[0])


def relieving_vectors(line, normal):
    """60-degree vectors whose in-plane edge part has the relieving sign."""
    return [b for b in burgers
            if np.isclose(abs(b @ line), b_len / 2) and b @ normal > 1e-9]


m1 = np.array([1, 1, 0]) / np.sqrt(2)
m2 = np.array([1, -1, 0]) / np.sqrt(2)
set1 = relieving_vectors(m2, m1)
set2 = relieving_vectors(m1, m2)
assert len(set1) == len(set2) == 4
for b in set1:
    plane = np.abs(np.cross(m2, b))
    assert np.allclose(plane, plane[0]) and plane[0] > 0   # a {111} glide plane
    assert np.isclose(b @ m1, d_s)                         # one (220) plane spacing
    assert np.isclose(abs(b[2]), a_s / 2)
b_edge = set1[0] @ m1
b_screw = abs(set1[0] @ m2)
b_normal = abs(set1[0][2])

# Mean distortion of each array: average of b (outer) m, divided by the spacing
dist1 = sum(np.outer(b, m1) for b in set1) / len(set1) / p
dist2 = sum(np.outer(b, m2) for b in set2) / len(set2) / p
total = dist1 + dist2
assert np.allclose(total[:2, :2], delta * np.eye(2), rtol=2e-3, atol=1e-9)
assert np.allclose(total[2], 0, atol=1e-12)                # no mean tilt
assert abs(m2 @ dist1 @ m2) < 1e-12                        # no relief along the lines

# ---------- explicit count of lattice planes over 2 mm ----------
length = 2.0e6
planes_s = np.arange(0.0, length, d_s).size
planes_f = np.arange(0.0, length, d_par).size
p_counted = length / (planes_s - planes_f)
assert abs(p_counted / p - 1) < 5e-4      # integer rounding: about 1 in 8700

# ---------- summed elastic fields of a long dislocation array ----------
X, Y = sp.symbols("X Y", real=True)
nu = sp.Rational(28, 100)


def edge_field(u, v):
    """Displacements along and across a unit Burgers vector, isotropic medium."""
    r2 = u**2 + v**2
    along = (sp.atan(v / u) + u * v / (2 * (1 - nu) * r2)) / (2 * sp.pi)
    across = -((1 - 2 * nu) * sp.log(r2) + (u**2 - v**2) / r2) / (8 * sp.pi * (1 - nu))
    return along, across


def array_jumps(ux, uy, b):
    """Jumps of in-plane strain and of rotation across an array of spacing p."""
    strain = sp.lambdify((X, Y), sp.simplify(sp.diff(ux, X)), "numpy")
    rot = sp.lambdify((X, Y), sp.simplify((sp.diff(uy, X) - sp.diff(ux, Y)) / 2), "numpy")
    xs = 0.3 * p - p * np.arange(-40000, 40001)
    return [b * (np.sum(g(xs, -3 * p)) - np.sum(g(xs, 3 * p))) for g in (strain, rot)]


par_x, par_y = edge_field(X, Y)
rot_along, rot_across = edge_field(Y, -X)
strain_jump, rot_cross = array_jumps(par_x, par_y, b_edge)
strain_cross, tilt_jump = array_jumps(-rot_across, rot_along, b_normal)
tilt = b_normal / p
assert abs(abs(strain_jump) / delta - 1) < 2e-3   # first order in strain
assert abs(abs(tilt_jump) / tilt - 1) < 1e-3
assert abs(rot_cross) < 1e-3 * delta and abs(strain_cross) < 1e-3 * delta

# ---------- normal lattice parameter by energy minimization; R recovered ----------
e_par = a_par / a_f - 1


def energy(e_n):
    return 0.5 * c11 * (2 * e_par**2 + e_n**2) + c12 * (e_par**2 + 2 * e_par * e_n)


e_perp = minimize_scalar(energy, bracket=(-0.02, 0.02), tol=1e-10).x
a_perp = a_f * (1 + e_perp)
q_sub = 2 * np.pi * np.array([np.sqrt(8), 4]) / a_s
q_film = 2 * np.pi * np.array([np.sqrt(8) / a_par, 4 / a_perp])
k = 2 * c12 / c11
par_meas = 2 * np.pi * np.sqrt(8) / q_film[0]
perp_meas = 2 * np.pi * 4 / q_film[1]
free_meas = (perp_meas + k * par_meas) / (1 + k)
r_meas = (par_meas - a_s) / (free_meas - a_s)
assert abs(r_meas - relaxation) < 1e-5
dq = q_sub[0] - q_film[0]
p_from_peaks = 2 * np.pi / dq
assert abs(p_from_peaks / p_counted - 1) < 5e-4


# ---------- model spectrum for given dislocation positions ----------
# In-plane displacement only, with one assumed Lorentzian slip profile for the whole
# film: widths and tallest-peak places are those of this model, not of a real 224 peak.
def spectrum(positions, period, width):
    """Centroid, rms width, tallest-peak place of in-plane peak, from substrate peak."""
    n = 2**16
    step = period / n
    xs = np.arange(n) * step
    c = 2 * np.pi / period
    density = np.zeros(n)
    for x0 in positions:      # periodic Lorentzian of unit area at each dislocation
        density += np.sinh(c * width) / (np.cosh(c * width) - np.cos(c * (xs - x0))) / period
    slips = (np.cumsum(density) - 0.5 * density) * step
    intensity = np.abs(np.fft.fft(np.exp(-2j * np.pi * slips)))**2
    kappa = 2 * np.pi * np.fft.fftfreq(n, step)
    weight = intensity / intensity.sum()
    mean = weight @ kappa
    return mean, np.sqrt(weight @ (kappa - mean)**2), kappa[np.argmax(intensity)]


count = 400
box = count * p
regular = np.arange(count) * p
random_pos = np.random.default_rng(7).uniform(0, box, count)
thin = thickness / 10
mean_reg, width_reg, top_reg = spectrum(regular, box, thickness)
mean_ran, width_ran, top_ran = spectrum(random_pos, box, thickness)
mean_thin, width_thin, top_thin = spectrum(regular, box, thin)
for centroid in (mean_reg, mean_ran, mean_thin):
    assert abs(-centroid / dq - 1) < 2e-3
assert abs(-top_reg / dq - 1) < 2e-3
assert abs(top_thin) < 1e-3 * dq          # unmoved for this assumed slip profile
assert width_ran > 5 * width_reg

# ---------- one-signed tilt and its removal ----------
turn = np.array([[np.cos(tilt), np.sin(tilt)], [-np.sin(tilt), np.cos(tilt)]])
q_plus = (turn @ q_film)[0]
q_minus = (turn @ (q_film * np.array([-1, 1])))[0]
tilt_shift = q_plus - q_film[0]
q_mean = (q_plus - q_minus) / 2
assert abs(tilt_shift) > dq
assert abs((q_sub[0] - q_mean) / dq - 1) < 2e-3

# ---------- sizes of neglected effects ----------
f_bow = misfit(x_ge, bowing)
p_bow = spacing(relaxation * f_bow)
r_bow = delta / f_bow
f_growth = f + x_ge * (alpha_ge - alpha_si) * (growth_c - room_c)
r_growth = delta / f_growth
p_growth = spacing(relaxation * f_growth)
edge_share = 0.10
pure_edge = max(b @ m1 for b in burgers)
p_mixed = p * ((1 - edge_share) * b_edge + edge_share * pure_edge) / b_edge
assert np.isclose(pure_edge, 2 * b_edge)

print(f"Si lattice parameter: {a_s:.5f} nm")
print(f"Ge lattice parameter (rough): {a_ge:.4f} nm")
print(f"Ge fraction x: {x_ge:.2f};  relaxation R: {relaxation:.2f}")
print(f"free alloy lattice parameter, Vegard: {a_f:.5f} nm")
print(f"misfit f: {f:.6f};  relieved strain R f: {delta:.4e}")
print(f"Burgers vector length: {b_len:.4f} nm")
print(f"components: edge {b_edge:.4f}, screw {b_screw:.4f}, normal {b_normal:.4f} nm")
print(f"spacing in each array, exact formula: {p:.1f} nm")
print(f"spacing, leading form b_edge/(R f): {b_edge / delta:.1f} nm")
print(f"spacing from counted planes over 2 mm: {p_counted:.1f} nm")
print(f"planes counted: substrate {planes_s}, film {planes_f}")
print(f"line density per array: {1e3 / p:.2f} per micrometre")
print(f"total line length per area, both arrays: {2e7 / p:.3e} cm^-1")
print(f"wrong spacing using whole Burgers vector: {b_len / delta:.1f} nm")
print(f"elastic sum, strain jump: {abs(strain_jump):.4e}")
print(f"elastic constants (rough): C11 {c11:.1f}, C12 {c12:.1f} GPa; 2C12/C11 {k:.4f}")
print(f"film a_par: {a_par:.6f} nm;  a_perp: {a_perp:.6f} nm")
print(f"substrate 224: q_par {q_sub[0]:.4f}, q_perp {q_sub[1]:.4f} nm^-1")
print(f"film 224: q_par {q_film[0]:.4f}, q_perp {q_film[1]:.4f} nm^-1")
print(f"in-plane peak separation: {dq:.5f} nm^-1; relative {dq / q_sub[0]:.3e}")
print(f"R recovered from film peak: {r_meas:.5f}")
print(f"spacing for R = 0.09 and 0.11: {spacing(0.09 * f):.1f}, {spacing(0.11 * f):.1f} nm")
print(f"spacing for x = 0.19 and 0.21 at R = 0.10: "
      f"{spacing(relaxation * misfit(0.19)):.1f}, {spacing(relaxation * misfit(0.21)):.1f} nm")
print(f"bowing parameter (rough): {bowing:.4f} nm; misfit with bowing: {f_bow:.6f}")
print(f"spacing with bowing at R = 0.10: {p_bow:.1f} nm")
print(f"R with bowing at the same a_par: {r_bow:.4f}")
print(f"mean expansion (rough): Si {alpha_si:.1e}, Ge {alpha_ge:.1e} K^-1")
print(f"growth at {growth_c:.0f} C, measured at {room_c:.0f} C")
print(f"misfit at growth: {f_growth:.6f}; R at growth, same dislocations: {r_growth:.4f}")
print(f"spacing if R = 0.10 held at growth instead: {p_growth:.1f} nm")
print(f"spacing with {edge_share:.0%} pure-edge dislocations: {p_mixed:.1f} nm")
print(f"one-signed tilt: {tilt:.3e} rad = {np.degrees(tilt):.4f} degree")
print(f"elastic sum, tilt jump: {abs(tilt_jump):.3e} rad")
print(f"shift of one 224 peak by that tilt: {tilt_shift:.5f} nm^-1")
print(f"separation after averaging two azimuths: {q_sub[0] - q_mean:.5f} nm^-1")
print(f"film thickness: {thickness:.0f} nm; dislocations in model spectrum (in-plane, Lorentzian slips): {count}")
print(f"regular array: centroid shift {-mean_reg:.5f}, rms width {width_reg:.5f} nm^-1")
print(f"random array: centroid shift {-mean_ran:.5f}, rms width {width_ran:.5f} nm^-1")
print(f"random array: tallest-peak shift {-top_ran:.5f} nm^-1")
print(f"regular, {thin:.0f} nm film: centroid shift {-mean_thin:.5f}, "
      f"tallest-peak shift {abs(top_thin):.5f} nm^-1")
print("all assertions hold")
```

Running it gives:

```
Si lattice parameter: 0.54310 nm
Ge lattice parameter (rough): 0.5658 nm
Ge fraction x: 0.20;  relaxation R: 0.10
free alloy lattice parameter, Vegard: 0.54764 nm
misfit f: 0.008359;  relieved strain R f: 8.3586e-04
Burgers vector length: 0.3840 nm
components: edge 0.1920, screw 0.1920, normal 0.2716 nm
spacing in each array, exact formula: 229.9 nm
spacing, leading form b_edge/(R f): 229.7 nm
spacing from counted planes over 2 mm: 229.9 nm
planes counted: substrate 10415822, film 10407123
line density per array: 4.35 per micrometre
total line length per area, both arrays: 8.699e+04 cm^-1
wrong spacing using whole Burgers vector: 459.4 nm
elastic sum, strain jump: 8.3510e-04
elastic constants (rough): C11 158.6, C12 60.8 GPa; 2C12/C11 0.7667
film a_par: 0.543556 nm;  a_perp: 0.550774 nm
substrate 224: q_par 32.7223, q_perp 46.2763 nm^-1
film 224: q_par 32.6949, q_perp 45.6317 nm^-1
in-plane peak separation: 0.02733 nm^-1; relative 8.352e-04
R recovered from film peak: 0.10000
spacing for R = 0.09 and 0.11: 255.4, 209.0 nm
spacing for x = 0.19 and 0.21 at R = 0.10: 242.0, 219.0 nm
bowing parameter (rough): 0.0027 nm; misfit with bowing: 0.007563
spacing with bowing at R = 0.10: 254.1 nm
R with bowing at the same a_par: 0.1105
mean expansion (rough): Si 3.6e-06, Ge 6.7e-06 K^-1
growth at 550 C, measured at 20 C
misfit at growth: 0.008687; R at growth, same dislocations: 0.0962
spacing if R = 0.10 held at growth instead: 221.2 nm
spacing with 10% pure-edge dislocations: 252.9 nm
one-signed tilt: 1.181e-03 rad = 0.0677 degree
elastic sum, tilt jump: 1.181e-03 rad
shift of one 224 peak by that tilt: 0.05387 nm^-1
separation after averaging two azimuths: 0.02735 nm^-1
film thickness: 150 nm; dislocations in model spectrum (in-plane, Lorentzian slips): 400
regular array: centroid shift 0.02733, rms width 0.00064 nm^-1
random array: centroid shift 0.02733, rms width 0.01393 nm^-1
random array: tallest-peak shift 0.01722 nm^-1
regular, 15 nm film: centroid shift 0.02733, tallest-peak shift 0.00000 nm^-1
all assertions hold
```
